# Porod's law for the pore surface of a low-k film: a program that tests the result

```python
"""
Result under test (Porod law): for a sharp interface between solid and pore,
the direction-averaged scattering cross-section per volume tends to
    I(q) = 2 pi (contrast)^2 (S/V) / q^4      at large q.
contrast : difference of scattering-length density, nm^-2
S/V      : interface area per total volume, nm^-1
q        : scattering vector, nm^-1;  I : nm^-1 (1 nm^-1 = 1e7 cm^-1)
Model material: pores are overlapping spheres with randomly placed centres
and gamma-distributed radii.  g(r) is the density correlation function
divided by contrast^2.  All lengths are in nm.
"""
import numpy as np
from scipy import constants as const
from scipy.spatial import cKDTree
from scipy.special import gammaincc, gammaln, j1
from scipy.stats import gamma as gamma_dist, ncx2

pi = np.pi
rng = np.random.default_rng(12345)


def panel_nodes(start, stop, panels, order=10):
    """Composite Gauss-Legendre nodes and weights."""
    x, w = np.polynomial.legendre.leggauss(order)
    edges = np.linspace(start, stop, panels + 1)
    half = np.diff(edges) / 2
    mid = (edges[1:] + edges[:-1]) / 2
    return ((mid[:, None] + half[:, None] * x).ravel(),
            (half[:, None] * w).ravel())


# ---------------- inputs: rough typical values for a porous low-k film
porosity = 0.30
mean_radius = 1.0
relative_spread = 0.40
wall_density = 1.4            # g/cm^3
film_thickness = 500.0
wavelength = 0.154
interface_sigma = 0.10
freeze_temperature = 700.0    # K
wall_bulk_modulus = 5.0e9     # Pa
flattening = 0.80             # pore height / pore width

# wall unit CH3SiO1.5: electrons and molar mass (standard atomic weights)
electrons = 6 + 3 * 1 + 14 + 1.5 * 8
molar_mass = 12.011 + 3 * 1.008 + 28.085 + 1.5 * 15.999
electron_density = wall_density / molar_mass * const.N_A * electrons * 1e-21
r_e = const.physical_constants["classical electron radius"][0] * 1e9
contrast = r_e * electron_density

# ---------------- overlapping-sphere model
shape = 1 / relative_spread**2
scale = mean_radius / shape


def radius_moment(m, lower=0.0):
    """Integral of R^m times the radius distribution from lower to infinity."""
    full = scale**m * np.exp(gammaln(shape + m) - gammaln(shape))
    return full * gammaincc(shape + m, np.asarray(lower) / scale)


solid = 1 - porosity
mean_volume = 4 * pi / 3 * radius_moment(3)
number_density = -np.log(solid) / mean_volume
area_per_volume = 4 * pi * number_density * radius_moment(2) * solid


def correlation(r):
    """g(r) from the mean overlap volume of two equal spheres r apart."""
    a = np.asarray(r) / 2
    overlap = (4 * pi / 3 * radius_moment(3, a) - pi * r * radius_moment(2, a)
               + pi * r**3 / 12 * radius_moment(0, a))
    return solid**2 * np.expm1(number_density * overlap)


# ---------------- test: explicit box of spheres, sticks against sampled area
box = 30.0
count = int(round(number_density * box**3))
radii = gamma_dist.ppf((np.arange(count) + 0.5) / count, shape, scale=scale)
centres = rng.random((count, 3)) * box


def in_pore(points):
    tree = cKDTree(np.mod(points, box), boxsize=box,
                   balanced_tree=False, compact_nodes=False)
    inside = np.zeros(len(points), dtype=bool)
    for hit in tree.query_ball_point(centres, radii * (1 - 1e-9)):
        inside[np.array(hit, dtype=int)] = True
    return inside


def random_directions(n):
    v = rng.normal(size=(n, 3))
    return v / np.linalg.norm(v, axis=1)[:, None]


n_sticks = 1_000_000
starts = rng.random((n_sticks, 3)) * box
directions = random_directions(n_sticks)
start_in_pore = in_pore(starts)
short, long = 0.06, 1.0
differ_short = np.mean(start_in_pore != in_pore(starts + short * directions))
differ_long = np.mean(start_in_pore != in_pore(starts + long * directions))

n_surface = 400_000
owner = rng.choice(count, size=n_surface, p=radii**2 / np.sum(radii**2))
surface_points = (centres[owner]
                  + radii[owner][:, None] * random_directions(n_surface))
exposed = 1 - np.mean(in_pore(surface_points))
box_area = exposed * np.sum(4 * pi * radii**2) / box**3
stick_area = 2 * differ_short / short
box_porosity = np.mean(start_in_pore)
model_differ_long = 2 * (solid * porosity - correlation(long))

# 3 % covers counting noise (about 0.8 %) and the finite stick length
assert abs(stick_area / box_area - 1) < 0.03
# one finite box scatters by a few per cent about the ensemble mean
assert abs(box_porosity - porosity) < 0.03
assert abs(box_area / area_per_volume - 1) < 0.05
assert abs(differ_long / model_differ_long - 1) < 0.06

# ---------------- test: transform of g(r) against the Porod law
r_nodes, r_weights = panel_nodes(0.0, 16.0, 400)
weighted_g = r_weights * r_nodes * correlation(r_nodes)


def reduced_intensity(q):
    """I(q)/contrast^2 by direct numerical transformation, nm^3."""
    q = np.atleast_1d(q)
    return 4 * pi / q * (np.sin(np.outer(q, r_nodes)) @ weighted_g)


def porod_reduced(q):
    return 2 * pi * area_per_volume / q**4


ratio_20 = reduced_intensity(20.0)[0] / porod_reduced(20.0)
ratio_40 = reduced_intensity(40.0)[0] / porod_reduced(40.0)
assert abs(ratio_40 - 1) < 2e-3
# next term from the third derivative of g at r = 0
slope = -pi * number_density * radius_moment(2)
third = solid * (slope**3 + pi * number_density / 2)
next_coefficient = 16 * pi * third / (2 * pi * area_per_volume)
measured_coefficient = (ratio_20 - 1) * 20.0**2
assert abs(measured_coefficient / next_coefficient - 1) < 0.02

# ---------------- test: invariant, and S/V without absolute intensity
q_nodes, q_weights = panel_nodes(0.0, 40.0, 80)
i_nodes = reduced_intensity(q_nodes)
plateau = 40.0**4 * reduced_intensity(40.0)[0]
invariant = np.sum(q_weights * q_nodes**2 * i_nodes) + plateau / 40.0
invariant_formula = 2 * pi**2 * porosity * solid
area_from_invariant = pi * porosity * solid * plateau / invariant
assert abs(invariant / invariant_formula - 1) < 1e-3
assert abs(area_from_invariant / area_per_volume - 1) < 2e-3


# ---------------- test: single spheroids, equatorial radius 1, polar c
def spheroid_amplitude(q, mu, c):
    x = q * np.sqrt(1 - mu**2 + c**2 * mu**2)
    return 4 * pi * c * (np.sin(x) - x * np.cos(x)) / x**3


def spheroid_area(c):
    e = np.sqrt(1 - c**2)
    return 2 * pi * (1 + c**2 / e * np.arctanh(e))


z, wz = panel_nodes(-0.5, 0.5, 40)
mu0, q0 = 0.6, 9.0
q_side = q0 * np.sqrt(1 - mu0**2)
slice_radius = np.sqrt(1 - (z / 0.5)**2)
slice_sum = np.sum(wz * np.cos(q0 * mu0 * z) * 2 * pi * slice_radius
                   * j1(q_side * slice_radius) / q_side)
assert abs(slice_sum - spheroid_amplitude(q0, mu0, 0.5)) < 1e-5

q_window = np.linspace(60.0, 120.0, 2001)
window = 1 - np.cos(2 * pi * (q_window - 60.0) / 60.0)
window /= window.sum()
mu, w_mu = panel_nodes(0.0, 1.0, 20)


def smoothed_q4(mu_value, c):
    return np.sum(window * q_window**4
                  * spheroid_amplitude(q_window, mu_value, c)**2)


def isotropic_ratio(c):
    mean = sum(w * smoothed_q4(m, c) for m, w in zip(mu, w_mu))
    return mean / (2 * pi * spheroid_area(c))


iso_half = isotropic_ratio(0.5)
iso_film = isotropic_ratio(flattening)
assert abs(iso_half - 1) < 5e-3 and abs(iso_film - 1) < 5e-3
film_porod = 2 * pi * spheroid_area(flattening)
in_plane = smoothed_q4(0.0, flattening) / film_porod
out_of_plane = smoothed_q4(1.0, flattening) / film_porod
assert in_plane < 1 < out_of_plane

# equal spheres: undamped oscillation with the Porod value as its mean
sphere_ratio = (q_window**4 * spheroid_amplitude(q_window, 0.0, 1.0)**2
                / (2 * pi * 4 * pi))
sphere_mean = np.sum(window * sphere_ratio)
assert abs(sphere_mean - 1) < 2e-3
assert sphere_ratio.max() > 1.99 and sphere_ratio.min() < 0.01

# ---------------- test: sphere smeared by a Gaussian of width sigma
rs, ws = panel_nodes(0.0, 2.0, 80)
profile = ncx2.cdf(1 / interface_sigma**2, 3, (rs / interface_sigma)**2)
q_smear = 6.0
smeared = np.sum(ws * 4 * pi * rs * profile * np.sin(q_smear * rs)) / q_smear
smear_ratio = (smeared / spheroid_amplitude(q_smear, 0.0, 1.0))**2
smear_formula = np.exp(-(q_smear * interface_sigma)**2)
assert abs(smear_ratio / smear_formula - 1) < 1e-4

# ---------------- worked example and neglected effects
to_cm = 1e7
porod_constant = 2 * pi * contrast**2 * area_per_volume
fluctuation_volume = (const.k * freeze_temperature / wall_bulk_modulus) * 1e27
background = solid * contrast**2 * fluctuation_volume
wave_number = 2 * pi / wavelength
scattered = (film_thickness * 2 * pi / wave_number**2 * contrast**2
             * np.sum(q_weights * q_nodes * i_nodes))
face_share = 2 / film_thickness / area_per_volume

print(f"porosity {porosity:.2f}, mean sphere radius {mean_radius:.2f} nm, "
      f"relative spread {relative_spread:.2f}")
print(f"wall density {wall_density:.2f} g/cm3, film {film_thickness:.0f} nm, "
      f"wavelength {wavelength:.3f} nm")
print(f"electrons per CH3SiO1.5 unit {electrons:.0f}, "
      f"molar mass {molar_mass:.2f} g/mol")
print(f"wall electron density {electron_density:.1f} nm^-3")
print(f"classical electron radius {r_e:.4e} nm")
print(f"contrast {contrast:.4e} nm^-2 = {contrast * 1e14:.4e} cm^-2")
print(f"mean square radius {radius_moment(2):.4f} nm^2, "
      f"mean cube {radius_moment(3):.4f} nm^3")
print(f"sphere number density {number_density:.5f} nm^-3")
print(f"S/V {area_per_volume:.4f} nm^-1 = "
      f"{area_per_volume * 1e3:.1f} m2/cm3")
print(f"Porod constant {porod_constant:.4e} nm^-5")
print(f"box: {count} spheres, edge {box:.0f} nm, porosity {box_porosity:.4f}")
print(f"box S/V from sampled area {box_area:.4f} nm^-1")
print(f"box S/V from {short:.2f} nm sticks {stick_area:.4f} nm^-1")
print(f"differing ends at {long:.1f} nm: box {differ_long:.4f}, "
      f"model {model_differ_long:.4f}")
print(f"full/Porod at q=20 nm^-1 {ratio_20:.6f}, at 40 {ratio_40:.6f}")
print(f"1/q^2 correction coefficient: transform {measured_coefficient:.4f}, "
      f"formula {next_coefficient:.4f} nm^-2")
print(f"invariant/contrast^2: integral {invariant:.5f}, "
      f"formula {invariant_formula:.5f} (no unit)")
print(f"S/V from invariant {area_from_invariant:.4f} nm^-1")
print(f"equal spheres, q^4 I over Porod: mean {sphere_mean:.4f}, "
      f"min {sphere_ratio.min():.4f}, max {sphere_ratio.max():.4f}")
print(f"spheroid height/width 0.50: direction average/Porod {iso_half:.4f}")
print(f"spheroid height/width {flattening:.2f}: average/Porod {iso_film:.4f}")
print(f"  same, q in film plane {in_plane:.4f}, "
      f"q along film normal {out_of_plane:.4f}")
print(f"smeared sphere at q R = 6: factor {smear_ratio:.5f}, "
      f"formula {smear_formula:.5f}")
print(f"interface sigma {interface_sigma:.2f} nm; freezing at "
      f"{freeze_temperature:.0f} K, modulus {wall_bulk_modulus/1e9:.1f} GPa")
print(f"wall fluctuation background {background * to_cm:.4f} cm^-1")
print(f"outer film faces / pore area {face_share:.4f}")
print(f"fraction of beam scattered by pores alone {scattered:.2e}")
print("columns: q (nm^-1), full I (cm^-1), Porod I (cm^-1), full/Porod,")
print("  interface factor, background/Porod, apparent S/V (nm^-1)")
for q in (0.5, 1.0, 2.0, 3.0, 4.0, 5.0):
    full = contrast**2 * reduced_intensity(q)[0]
    porod = porod_constant / q**4
    factor = np.exp(-(q * interface_sigma)**2)
    apparent = q**4 * (full * factor + background) / (2 * pi * contrast**2)
    print(f"{q:.1f}  {full * to_cm:.4f}  {porod * to_cm:.4f}  "
          f"{full / porod:.4f}  {factor:.4f}  {background / porod:.4f}  "
          f"{apparent:.4f}")
print("all tests passed")
```

Running it gives:

```
porosity 0.30, mean sphere radius 1.00 nm, relative spread 0.40
wall density 1.40 g/cm3, film 500 nm, wavelength 0.154 nm
electrons per CH3SiO1.5 unit 35, molar mass 67.12 g/mol
wall electron density 439.6 nm^-3
classical electron radius 2.8179e-06 nm
contrast 1.2389e-03 nm^-2 = 1.2389e+11 cm^-2
mean square radius 1.1600 nm^2, mean cube 1.5312 nm^3
sphere number density 0.05561 nm^-3
S/V 0.5674 nm^-1 = 567.4 m2/cm3
Porod constant 5.4723e-06 nm^-5
box: 1501 spheres, edge 30 nm, porosity 0.2984
box S/V from sampled area 0.5619 nm^-1
box S/V from 0.06 nm sticks 0.5584 nm^-1
differing ends at 1.0 nm: box 0.2382, model 0.2402
full/Porod at q=20 nm^-1 1.001947, at 40 1.000487
1/q^2 correction coefficient: transform 0.7787, formula 0.7799 nm^-2
invariant/contrast^2: integral 4.14526, formula 4.14523 (no unit)
S/V from invariant 0.5677 nm^-1
equal spheres, q^4 I over Porod: mean 1.0001, min 0.0000, max 2.0005
spheroid height/width 0.50: direction average/Porod 1.0003
spheroid height/width 0.80: average/Porod 1.0002
  same, q in film plane 0.7360, q along film normal 1.7971
smeared sphere at q R = 6: factor 0.69768, formula 0.69768
interface sigma 0.10 nm; freezing at 700 K, modulus 5.0 GPa
wall fluctuation background 0.0208 cm^-1
outer film faces / pore area 0.0070
fraction of beam scattered by pores alone 7.86e-06
columns: q (nm^-1), full I (cm^-1), Porod I (cm^-1), full/Porod,
  interface factor, background/Porod, apparent S/V (nm^-1)
0.5  41.9276  875.5700  0.0479  0.9975  0.0000  0.0271
1.0  23.9679  54.7231  0.4380  0.9900  0.0004  0.2463
2.0  4.2001  3.4202  1.2280  0.9608  0.0061  0.6730
3.0  0.7717  0.6756  1.1422  0.9139  0.0307  0.6098
4.0  0.2252  0.2138  1.0537  0.8521  0.0972  0.5646
5.0  0.0900  0.0876  1.0278  0.7788  0.2372  0.5888
all tests passed
```
